# Field scaling of the electrocaloric effect in Landau theory

**Student:** I raise an electric field on a thermally isolated ferroelectric and it warms up. If I double the field, by what factor does the temperature rise grow?

**Lecturer:** That depends on the starting temperature $T_i$. In the Landau model with a continuous transition at $T_c$, the small-field rise goes as $E$ below $T_c$, as $E^{2/3}$ at $T_c$, and as $E^2$ above $T_c$. We shall derive the powers and their prefactors.

**Student:** Then state your premises first, so that I know what I am allowed to attack.

**Lecturer:** There are five.

1. The crystal is uniform and has a single domain. It is held at constant stress, and all coefficients refer to that stress. The polarisation $P$ and the macroscopic field $E$ lie along one fixed axis.
2. The parent phase has inversion symmetry. Inversion turns $P$ into $-P$, so the zero-field free energy contains even powers of $P$. I keep the second and fourth powers.
3. The quadratic coefficient is $a_0(T-T_c)$ with $a_0>0$. The quartic coefficient $b>0$ does not depend on temperature.
4. The part of the entropy that does not involve $P$, called $S_0(T)$, has a constant background heat capacity $c=T\,dS_0/dT$.
5. The field changes slowly and without dissipation, so $P$ stays at a minimum of the free energy. "Adiabatic" then means constant total entropy.

Free energy, entropy and heat capacity are all taken per unit reference volume. The free energy is

$$F=F_0(T)+\frac{a_0}{2}(T-T_c)P^2+\frac b4P^4-EP,\qquad S_0=-\frac{dF_0}{dT}. \tag{1}$$

Setting $\partial F/\partial P=0$ gives the equation of state

$$a_0(T-T_c)P+bP^3=E. \tag{2}$$

**Student:** What fixes $a_0$?

**Lecturer:** The dielectric response above $T_c$. At small field the cubic term in (2) drops out, and $P=E/[a_0(T-T_c)]$. Define the Curie constant $C$ through the susceptibility $\chi=P/(\varepsilon_0E)=C/(T-T_c)$. Comparing the two expressions gives

$$a_0=\frac{1}{\varepsilon_0C}. \tag{3}$$

## Entropy at constant temperature

**Student:** The entropy is $-\partial F/\partial T$ at fixed field. But $P$ itself depends on temperature. Do you not have to differentiate that as well?

**Lecturer:** Write out the chain rule:

$$\left(\frac{dF}{dT}\right)_E=\left(\frac{\partial F}{\partial T}\right)_{P,E}+\left(\frac{\partial F}{\partial P}\right)_{T,E}\left(\frac{\partial P}{\partial T}\right)_E .$$

The second term vanishes because $\partial F/\partial P=0$ in equilibrium. What remains is

$$S(T,E)=S_0(T)-\frac{a_0}{2}P^2. \tag{4}$$

If the temperature is held fixed while $P$ goes from $P_i$ to $P_f$, then $S_0$ cancels:

$$\Delta S=-\frac{a_0}{2}\left(P_f^2-P_i^2\right). \tag{5}$$

A field that increases $P^2$ lowers the entropy.

**Student:** Now give me the field dependence of that.

**Lecturer:** Start from zero field. At $T_c$, equation (2) reads $bP^3=E$, so

$$-\Delta S=\frac{a_0}{2}\left(\frac Eb\right)^{2/3}\qquad(T=T_c).$$

Above $T_c$, the initial polarisation is zero and the linear response gives

$$-\Delta S\simeq\frac{E^2}{2a_0(T-T_c)^2}\qquad(T>T_c).$$

Below $T_c$, the initial state has the spontaneous polarisation $P_i^2=a_0(T_c-T)/b$. I choose $P_i>0$, parallel to the field. Replacing $a_0(T-T_c)$ by $-bP_i^2$ in (2) gives

$$bP_f\left(P_f^2-P_i^2\right)=E .$$

As $E\to0$, the factor $P_f$ in front tends to $P_i$. Hence $P_f^2-P_i^2\simeq E/(bP_i)$ and

$$-\Delta S\simeq\frac{a_0E}{2bP_i}\qquad(T<T_c).$$

**Student:** The crystal had inversion symmetry in its parent phase. Why does that not forbid a term linear in $E$?

**Lecturer:** Inversion reverses the field and the initial polarisation together. The expression $E/P_i$ is unchanged by that double reversal, so it is allowed. If you keep $P_i$ and reverse a small field, $P^2$ decreases and the entropy change switches sign. Above $T_c$ there is no initial polarisation to supply the second sign, and the leading term is even in $E$.

## From entropy to temperature

**Student:** I can finish this myself. I multiply $-\Delta S$ by $T/c$ and call it $\Delta T$. What could be wrong with that?

**Lecturer:** The final polarisation. In (5) it belongs to the initial temperature, whereas the isolated crystal ends at a different temperature $T_f$. We have to solve for $P_f$ and $T_f$ together.

Constant entropy in (4) means

$$S_0(T_f)-S_0(T_i)=\frac{a_0}{2}\left(P_f^2-P_i^2\right).$$

Since $dS_0=c\,dT/T$ with constant $c$, the left side is $c\ln(T_f/T_i)$. Therefore

$$T_f=T_i\exp\!\left[\frac{a_0}{2c}\left(P_f^2-P_i^2\right)\right]. \tag{6}$$

When the exponent is small compared with one, its first-order expansion gives

$$\Delta T=T_f-T_i\simeq\frac{T_ia_0}{2c}\left(P_f^2-P_i^2\right). \tag{7}$$

**Student:** That looks like my formula.

**Lecturer:** It has the same form, but here $P_f$ obeys the equation of state at $T_f=T_i+\Delta T$:

$$a_0(T_i-T_c)P_f+a_0\,\Delta T\,P_f+bP_f^3=E. \tag{8}$$

Your shortcut drops the middle term. Let us see what it does when the crystal starts at or above $T_c$, where $P_i=0$. Inserting (7) turns it into

$$a_0\,\Delta T\,P_f=\frac{a_0^2T_i}{2c}P_f^3 .$$

This is cubic in $P_f$, just like $bP_f^3$. The two combine:

$$a_0(T_i-T_c)P_f+b_SP_f^3=E,\qquad b_S=b+\frac{a_0^2T_i}{2c}. \tag{9}$$

The coefficient $b_S$ is the adiabatic quartic coefficient. It exceeds $b$ because the crystal warms as it polarises, and warming raises the quadratic coefficient in (1).

**Student:** And below $T_c$, where $P_i$ is not zero?

**Lecturer:** Again use $a_0(T_i-T_c)=-bP_i^2$. Equation (8) becomes

$$b\left(P_f^2-P_i^2\right)P_f+\frac{a_0^2T_i}{2c}\left(P_f^2-P_i^2\right)P_f=E,$$

that is,

$$b_SP_f\left(P_f^2-P_i^2\right)=E. \tag{10}$$

The same $b_S$ appears. For $P_f\ge P_i$ the left side rises steadily from zero, because its derivative $b_S(3P_f^2-P_i^2)$ is positive. So there is one solution on this branch for each $E\ge0$.

## The three powers

**Student:** Then read off the powers.

**Lecturer:** Take the starting temperatures in turn.

**Below $T_c$.** As $E\to0$, equation (10) gives $P_f^2-P_i^2\simeq E/(b_SP_i)$. With (7),

$$\Delta T\simeq\frac{T_ia_0}{2c}\,\frac{E}{b_SP_i}. \tag{11}$$

**At $T_c$.** The linear term in (9) is absent, so $P_f=(E/b_S)^{1/3}$ and

$$\Delta T\simeq\frac{T_ca_0}{2c}\left(\frac{E}{b_S}\right)^{2/3}. \tag{12}$$

**Above $T_c$.** As $E\to0$, the linear term in (9) dominates the cubic one, so $P_f\simeq E/[a_0(T_i-T_c)]$ and

$$\Delta T\simeq\frac{T_iE^2}{2ca_0(T_i-T_c)^2}. \tag{13}$$

Side by side, the leading terms are:

| Start | $-\Delta S$ at constant $T$ | $\Delta T$ at constant $S$ |
|---|---|---|
| $T_i<T_c$ | $a_0E/(2bP_i)$ | $(T_ia_0/2c)\,E/(b_SP_i)$ |
| $T_i=T_c$ | $(a_0/2)(E/b)^{2/3}$ | $(T_ca_0/2c)(E/b_S)^{2/3}$ |
| $T_i>T_c$ | $E^2/[2a_0(T_i-T_c)^2]$ | $T_iE^2/[2ca_0(T_i-T_c)^2]$ |

**Student:** So my shortcut gives the right powers in all three rows, and the right prefactor in the last one.

**Lecturer:** Yes. In the last row, the feedback from warming enters through the cubic term, which is of higher order in the field. In the first two rows it enters at leading order. At $T_c$ your prefactor is too large by the factor $(b_S/b)^{2/3}$, and below $T_c$ by the factor $b_S/b$.

**Student:** You expanded the exponential in (6). Could the discarded terms spoil a leading coefficient in the same way?

**Lecturer:** Count powers. The first discarded term in $\Delta T$ is of order $(P_f^2-P_i^2)^2$.

- At $T_c$ it adds a term of order $P_f^5$ to (9), which vanishes relative to $P_f^3$ as $E\to0$.
- Above $T_c$ it also adds a term of order $P_f^5$, which vanishes relative to the linear term.
- Below $T_c$ it adds a term of second order in $P_f^2-P_i^2$ to (10), whose leading term is of first order.

The three coefficients therefore stand.

## A second route to the linear law

**Student:** I learned the electrocaloric formula with a heat capacity at constant field, and without any $b_S$. Are the two in conflict?

**Lecturer:** Let us check. Since $dF=-S\,dT-P\,dE$ in equilibrium, equality of the mixed derivatives gives $(\partial S/\partial E)_T=(\partial P/\partial T)_E$. With $c_E=T(\partial S/\partial T)_E$, the condition $dS=0$ yields

$$\left(\frac{\partial T}{\partial E}\right)_S=-\frac{T}{c_E}\left(\frac{\partial P}{\partial T}\right)_E. \tag{14}$$

Evaluate this below $T_c$ at zero field, where $P^2=a_0(T_c-T)/b$. Differentiation gives

$$\left(\frac{\partial P}{\partial T}\right)_E=-\frac{a_0}{2bP}.$$

Inserting $P^2$ in (4) and differentiating gives

$$c_E=c+\frac{a_0^2T}{2b}.$$

Equation (14) then becomes $(\partial T/\partial E)_S=Ta_0/(2c_EbP)$. But

$$c_E\,b=cb+\frac{a_0^2T}{2}=c\,b_S .$$

The slope is therefore $Ta_0/(2cb_SP)$, in agreement with (11). You may use $c_E$ with $b$, or $c$ with $b_S$. Your shortcut mixed $c$ with $b$.

## What counts as a small field

**Student:** Just above $T_c$, you promise me $E^2$. Exactly at $T_c$, you promise $E^{2/3}$. How does the crystal get from one to the other?

**Lecturer:** By comparing the field with a scale that shrinks to zero at $T_c$. Put $A=a_0(T_i-T_c)>0$ and $P_f=\sqrt{A/b_S}\;q$ in (9). Then

$$q+q^3=\frac{E}{E_A},\qquad E_A=\sqrt{\frac{A^3}{b_S}}. \tag{15}$$

For $E\ll E_A$ we have $q\simeq E/E_A$, and $\Delta T\propto q^2$ gives the square law. For $E\gg E_A$ we have $q\simeq(E/E_A)^{1/3}$, which restores $P_f\simeq(E/b_S)^{1/3}$ and the $2/3$ power.

**Student:** And on the other side?

**Lecturer:** Put $P_f=P_ir$ in (10). It becomes $r^3-r=E/(b_SP_i^3)$. The linear law needs $E\ll b_SP_i^3$. At $E\gg b_SP_i^3$, the $2/3$ power returns. On both sides, the high-field statement also requires the exponent in (6) to stay small.

## The tricritical point

**Student:** Suppose $b$ vanishes. Then $b$ is gone from the denominator, and the sixth-order term has to take over. Does the exponent change?

**Lecturer:** For the entropy at constant temperature, it does. Add $gP^6/6$ to (1), with $g>0$ independent of temperature, and set $b=0$. At $T_c$ the equation of state is $gP^5=E$, and (5) gives

$$-\Delta S=\frac{a_0}{2}\left(\frac Eg\right)^{2/5}. \tag{16}$$

**Student:** So $\Delta T$ goes as $E^{2/5}$ as well?

**Lecturer:** Look at the feedback again. Starting at $T_c$ with $P_i=0$, the adiabatic equation of state with the linearised $\Delta T$ is

$$\frac{a_0^2T_c}{2c}P_f^3+gP_f^5=E. \tag{17}$$

Setting $b=0$ did not remove the cubic term that comes from warming. As $E\to0$, this cubic term dominates the fifth power. Then $P_f^3\simeq2cE/(a_0^2T_c)$, and (7) gives

$$\Delta T\simeq\left(\frac{T_cE^2}{2ca_0}\right)^{1/3}. \tag{18}$$

The exponent is again $2/3$.

**Student:** Where has the $2/5$ gone?

**Lecturer:** It sits at higher field. If $gP_f^5$ dominates the cubic term while the exponent in (6) is still small, then $P_f\simeq(E/g)^{1/5}$ and

$$\Delta T\simeq\frac{T_ca_0}{2c}\left(\frac Eg\right)^{2/5}. \tag{19}$$

The two conditions read

$$\frac{a_0^2T_c}{2cg}\ll P_f^2\ll\frac{2c}{a_0}.$$

Such a window exists if $a_0^3T_c/(4c^2g)\ll1$. So the $2/5$ law describes the isothermal entropy down to zero field, and the adiabatic temperature rise within this window.

## A numerical illustration

**Student:** Put numbers in. I have Ba<sub>0.67</sub>Sr<sub>0.33</sub>TiO<sub>3</sub> near room temperature in mind.

**Lecturer:** I shall take a model crystal for that composition, with a continuous transition and $b>0$. Its parameters are assumed round values, so the results are the model's:

- transition temperature $T_c$ = 295 K (assumed)
- Curie constant $C$ = 10⁵ K (assumed)
- quartic coefficient $b$ = 2 × 10⁹ J m<sup>5</sup> C<sup>−4</sup> (assumed)
- background heat capacity $c$ = 3 × 10⁶ J m<sup>−3</sup> K<sup>−1</sup> (assumed)

The crystal starts at $T_c$ in zero field, and the field is raised to 5 × 10⁶ V/m.

Equation (3) gives $a_0$ = 1.13 × 10⁶ J m C<sup>−2</sup> K<sup>−1</sup>. From (9), $b_S$ = 2.063 × 10⁹ J m<sup>5</sup> C<sup>−4</sup>. The final polarisation is $(E/b_S)^{1/3}$ = 0.134 C/m<sup>2</sup>, and (12) gives

$\Delta T$ = 1.002 K.

**Student:** And my shortcut, with $b$ in place of $b_S$?

**Lecturer:** It gives 1.023 K, which is higher, as it must be since $b_S>b$.

**Student:** What if you keep the exponential in (6)?

**Lecturer:** Solving (2) and (6) together numerically gives 1.004 K. The exponent in (6) is then 0.00340, which is small compared with one, as (7) requires.

**Student:** So if I want to halve the temperature rise at $T_c$, halving the field is not enough?

**Lecturer:** Correct, it is not enough. By (12), half the field leaves the fraction $2^{-2/3}$ = 0.630 of the rise. To halve the rise, reduce the field to the fraction $2^{-3/2}$ = 0.354 of its value.